# How much silicon a growing oxide consumes

**Question**

I am stuck on a short exercise about thermal oxidation of silicon. It gives two densities: $5.0\times10^{22}$ atoms per cubic centimetre for silicon, and $2.2\times10^{22}$ silicon atoms per cubic centimetre for the oxide. I have to show that oxidation "consumes 0.44 of the oxide thickness".

Dividing the two numbers one way does give 0.44, but I can't say why that is the right division, and several things bother me:

1. The oxide also contains oxygen, two atoms for each silicon atom. Why does the oxygen not enter the calculation?
2. If the material swells when it oxidizes, I would expect it to swell in all three directions. Then the thickness should change by the cube root of the volume ratio, and I don't get 0.44.
3. If there is already some oxide on the wafer, do I use the total thickness or only the new part?
4. Does the same number hold for a thin silicon wire?

**Answer**

The division is a statement about conservation of silicon atoms. Once the atoms are counted, each of your four points has a definite answer.

**Counting the silicon**

Take a flat wafer and look at an area $A$ of its surface. Let $x_{\rm ox}$ be the thickness of the oxide grown on it, and $x_{\rm Si}$ the thickness of the crystal that has disappeared. The phrase in your exercise means that $x_{\rm Si}$ is 0.44 times $x_{\rm ox}$. It does not mean that part of the oxide is used up.

Call the two given densities $N_{\rm Si}$ and $N_{\rm ox}$. Both count silicon atoms: the first per volume of crystal, the second per volume of oxide. The crystal has lost a slab of volume $Ax_{\rm Si}$, which contained

$$
n_{\rm lost}=N_{\rm Si}\,A\,x_{\rm Si}
$$

silicon atoms. The oxide has volume $Ax_{\rm ox}$ and contains

$$
n_{\rm held}=N_{\rm ox}\,A\,x_{\rm ox}
$$

silicon atoms. Now assume that every atom taken from the crystal stays in the oxide, and that the oxide receives silicon from nowhere else. Then $n_{\rm lost}=n_{\rm held}$. The area is the same on both sides, because the film covers the same piece of wafer from which the silicon was taken, so it cancels:

$$
N_{\rm Si}\,x_{\rm Si}=N_{\rm ox}\,x_{\rm ox}.
$$

Dividing by $N_{\rm Si}x_{\rm ox}$ gives

$$
\frac{x_{\rm Si}}{x_{\rm ox}}=\frac{N_{\rm ox}}{N_{\rm Si}}\equiv f
=\frac{2.2\times10^{22}}{5.0\times10^{22}}=0.44 .
$$

This is the required result. The direction of the division follows from the balance: silicon atoms are more dilute in the oxide, so a given number of them fills a thicker layer there.

This also settles your first point. Oxygen comes from the gas, so its number is not conserved within the solid and gives no equation between the two thicknesses. It does matter indirectly, since the oxygen atoms sit between the silicon atoms, and the network they form together determines how many silicon atoms fit into a given volume of oxide. That effect is already contained in the given value of $N_{\rm ox}$.

Neither time nor temperature appears in the balance. They decide how long it takes to reach a given $x_{\rm ox}$, but not how much silicon that oxide contains, as long as its density is the one given.

**An oxide of 100 nm**

For $x_{\rm ox}=100$ nm $=1.00\times10^{-5}$ cm, the number of silicon atoms in the oxide per unit area is

$$
N_{\rm ox}x_{\rm ox}=(2.2\times10^{22}\ {\rm cm^{-3}})(1.00\times10^{-5}\ {\rm cm})
=2.2\times10^{17}\ {\rm cm^{-2}} .
$$

The crystal must have supplied them, from a thickness

$$
x_{\rm Si}=\frac{2.2\times10^{17}\ {\rm cm^{-2}}}{5.0\times10^{22}\ {\rm cm^{-3}}}
=4.4\times10^{-6}\ {\rm cm}=44\ {\rm nm}.
$$

The position of the film follows from this. The boundary between silicon and oxide now lies 44 nm below the original silicon surface. The film is 100 nm thick, measured upward from that boundary, so its upper face lies

$$
x_{\rm ox}-x_{\rm Si}=(1-f)\,x_{\rm ox}=0.56\times100\ {\rm nm}=56\ {\rm nm}
$$

above the original surface. If the oxide is later dissolved without attacking the silicon, the bare surface is 44 nm lower than a neighbouring region that was never oxidized.

**Where the two densities come from**

The given densities can be checked from the structure of the materials. The cubic cell of crystalline silicon has edge $a=0.5431$ nm and contains 8 atoms, so $N_{\rm Si}=8/a^3=4.994\times10^{22}$ cm$^{-3}$. For the oxide, take a mass density $\rho=2.2$ g/cm$^3$ as a round input. One SiO$_2$ unit contains one silicon atom. With the molar mass $M=60.083$ g/mol and Avogadro's number $N_{\rm A}$, the volume per unit is

$$
v=\frac{M}{\rho N_{\rm A}}=0.04535\ {\rm nm^3},
\qquad \frac1v=2.205\times10^{22}\ {\rm cm^{-3}} .
$$

The thickness ratio can then be found by removing atoms from a crystal and counting them. Take a block whose top face measures $4\times4$ cells. Parallel to a cube face, the atoms lie in planes a distance $a/4$ apart, and each plane has 2 atoms per cell, which is $2\times16=32$ in this block. Removing 81 planes takes away $81\times32=2592$ atoms and lowers the surface by

$$
81\times\frac{0.5431\ {\rm nm}}{4}=11.00\ {\rm nm}.
$$

Each of these atoms becomes one SiO$_2$ unit of volume $v$. Spread over the same area, they form an oxide of thickness

$$
\frac{2592\times0.04535\ {\rm nm^3}}{(4\times0.5431\ {\rm nm})^2}=24.91\ {\rm nm}.
$$

The ratio is $11.00/24.91=0.442$. With one more digit, computed from the unrounded lengths, it is 0.4415, which is 0.3 to 0.4 percent above 0.44, relative to 0.44. The difference arises because the two calculations use slightly different densities, and the oxide density is a rounded input in both: the value $2.205\times10^{22}$ is about 0.2 percent above the given $N_{\rm ox}$, and $4.994\times10^{22}$ is about 0.1 percent below the given $N_{\rm Si}$. Both raise the ratio.

The third digit should not be taken seriously in any case. If each given density is uncertain by half a unit in its last digit, the quotient lies between $2.15/5.05$ and $2.25/4.95$, that is, between about 0.43 and 0.45. In general, small changes of the densities change the ratio by

$$
\frac{\delta f}{f}=\frac{\delta N_{\rm ox}}{N_{\rm ox}}-\frac{\delta N_{\rm Si}}{N_{\rm Si}},
$$

as one finds by differentiating $\ln f=\ln N_{\rm ox}-\ln N_{\rm Si}$. An oxide that is 1 percent denser contains 1 percent more silicon in the same thickness, and has consumed 1 percent more.

**Why the swelling goes into the thickness**

Your second point is about geometry. The volume available to each silicon atom grows from $1/N_{\rm Si}$ to $1/N_{\rm ox}$, a factor

$$
\frac{N_{\rm Si}}{N_{\rm ox}}=\frac1f=2.27 .
$$

Suppose that lengths along the surface are stretched by a factor $\lambda_\parallel$ and lengths perpendicular to it by $\lambda_\perp$. There are two directions along the surface, so

$$
\lambda_\parallel^2\,\lambda_\perp=\frac1f .
$$

Counting atoms fixes this product and nothing more. A second condition is needed to find $\lambda_\perp$, and it depends on how the oxide is held.

On a flat wafer the oxide is attached to a thick crystal that does not change its width. Therefore $\lambda_\parallel=1$ and $\lambda_\perp=1/f=2.27$. The upper face is free to move, and the whole increase in volume appears as thickness. The ratio of old to new thickness is $1/\lambda_\perp=f=0.44$.

Your cube root belongs to a different situation, a loose piece of silicon that is oxidized completely and swells equally in all directions. Then $\lambda_\parallel=\lambda_\perp=\lambda$ and

$$
\lambda^3=\frac1f,\qquad \lambda=f^{-1/3}=1.315 .
$$

The ratio of old to new thickness is now $1/\lambda=f^{1/3}=0.76$. This does not contradict the atom balance. The area has grown by $\lambda^2$, so it no longer cancels:

$$
N_{\rm Si}\,A\,x_{\rm Si}=N_{\rm ox}\,(\lambda^2A)\,x_{\rm ox}
\quad\Longrightarrow\quad
\frac{x_{\rm Si}}{x_{\rm ox}}=f\lambda^2=f\,f^{-2/3}=f^{1/3}.
$$

The comparison of the two cases shows why oxide growth and stress are connected. A piece free to swell equally would become 31 percent wider, while the wafer allows no widening. To the extent that the new oxide tends to widen and is prevented from doing so, it is left in compression along the surface.

It would be wrong, however, to treat the 31 percent as an elastic strain and multiply it by an elastic modulus. Elastic strain is measured from the shape that the finished oxide would take if it were released. The oxide forms by breaking and remaking bonds, and it can also flow if it is hot enough, so its released shape need not be that of an equally swollen piece of crystal. The atom count gives the change in volume. It does not say how much of the lateral mismatch has been relieved, and so it gives no value for the stress.

Stress that remains in the film affects the ratio through the density. The balance holds with $N_{\rm ox}$ taken for the film as it stands, strained or not. By the formula for $\delta f/f$, a film compressed to a density 1 percent above the given one would have $f=0.444$ in place of 0.440.

**When oxide is already present**

For your third point, apply the balance to the change. Let the oxide grow from $x_{\rm i}$ to $x_{\rm f}$, and let the density of the old part stay the same. The number of silicon atoms in the oxide rises by $N_{\rm ox}A(x_{\rm f}-x_{\rm i})$, and these atoms come from the crystal. If the further thickness of silicon consumed is $\Delta x_{\rm Si}$, then

$$
N_{\rm Si}\,A\,\Delta x_{\rm Si}=N_{\rm ox}\,A\,(x_{\rm f}-x_{\rm i})
\quad\Longrightarrow\quad
\Delta x_{\rm Si}=f\,(x_{\rm f}-x_{\rm i}).
$$

Growth from 20 nm to 100 nm therefore consumes

$$
0.44\times(100-20)\ {\rm nm}=35.2\ {\rm nm}
$$

in that step. If the first 20 nm were also grown from this wafer, they had already consumed $0.44\times20=8.8$ nm, and the total is again 44 nm. If they were deposited from a gas that brought its own silicon, they consumed none, and the total is 35.2 nm. The final film has the same thickness in both cases, so its thickness alone does not tell you how much of the wafer was used.

The opposite fault in the bookkeeping is a loss. Suppose a fraction $q$ of the silicon removed from the crystal does not end up in the oxide, for instance because it leaves as a vapour. Only the fraction $1-q$ is then found in the film:

$$
(1-q)\,N_{\rm Si}\,x_{\rm Si}=N_{\rm ox}\,x_{\rm ox}
\quad\Longrightarrow\quad
x_{\rm Si}=\frac{f\,x_{\rm ox}}{1-q}.
$$

The consumption is larger than $0.44\,x_{\rm ox}$, and the usual result returns for $q=0$.

**A thin wire**

On a curved surface the area does not cancel, because the oxide and the silicon it replaces lie at different distances from the axis. Take a long cylinder of initial radius $R$. After oxidation a silicon core of radius $r=R-s$ is left, surrounded by oxide of thickness $t$. Here $s$ is the depth of silicon consumed. Assume that the length of the wire does not change and that the oxide has the same density as on a flat wafer.

The silicon lost per unit length occupied the ring between $r$ and $R$. The oxide fills the ring between $r$ and $r+t$. The atom balance is

$$
N_{\rm Si}\,\pi\,(R^2-r^2)=N_{\rm ox}\,\pi\,\big[(r+t)^2-r^2\big].
$$

Divide by $\pi N_{\rm Si}$ and insert $r=R-s$. The left side becomes $R^2-(R-s)^2=2Rs-s^2$. The bracket on the right is $2rt+t^2=2Rt-2st+t^2$. Hence

$$
2Rs-s^2=f\,(2Rt-2st+t^2).
$$

Dividing by $2Rt$ and writing $u=s/t$ for the ratio we want, we get

$$
u-\frac{t}{2R}\,u^2=f-\frac{t}{2R}\,(2fu-f),
$$

and, with the $u^2$ term moved to the right,

$$
u=f+\frac{t}{2R}\,\big(u^2-2fu+f\big).
$$

When $t/R$ goes to zero, this gives $u=f$, the flat result. For small $t/R$ the bracket is already multiplied by a small number, so to first order we may put $u=f$ inside it. It becomes $f^2-2f^2+f=f(1-f)$, and

$$
\frac{s}{t}\approx f+f(1-f)\,\frac{t}{2R}.
$$

For 100 nm of oxide on a cylinder of initial radius 10000 nm, the correction is

$$
0.44\times0.56\times\frac{100}{20000}=0.00123,
$$

so the ratio is 0.44123. Solving the full balance numerically gives the same value to the digits shown. These digits serve to compare the two calculations; for a real oxide, the uncertainty of the densities is much larger than this correction.

For an initial radius of 100 nm the correction is no longer small, and the full equation is needed. With $t=R$ it reads $u-u^2/2=f(3/2-u)$. Multiplying by 2 and collecting terms gives

$$
u^2-2(1+f)\,u+3f=0,
\qquad
u=1+f-\sqrt{(1+f)^2-3f}.
$$

The minus sign is chosen because the other root exceeds 1, which would mean consuming more than the whole radius. With $f=0.44$,

$$
u=1.44-\sqrt{2.0736-1.32}=0.572 .
$$

The oxide has consumed 57.2 nm of silicon, not 44 nm, and the core that remains has a radius of 42.8 nm. Using the flat rule would have predicted a core of 56 nm.

The reason can be read from the balance when each ring is written as its thickness times its mean circumference:

$$
2\pi\Big(R-\frac s2\Big)s\,N_{\rm Si}=2\pi\Big(r+\frac t2\Big)t\,N_{\rm ox}
\quad\Longrightarrow\quad
\frac st=f\,\frac{r+t/2}{R-s/2}.
$$

For the thin wire, the mean radius of the oxide is $42.8+50=92.8$ nm, and that of the lost silicon is $100-28.6=71.4$ nm. The oxide is spread around a longer circumference, so more silicon is needed for each nanometre of its thickness, by the factor $92.8/71.4=1.30$. This factor turns 0.44 into 0.57.

In a round hole in silicon the oxide grows towards the axis, and the effect has the opposite sign. The silicon wall moves from $R$ out to $R+s$, and the oxide fills the ring from $R+s-t$ to $R+s$. The balance is

$$
(R+s)^2-R^2=f\,\big[(R+s)^2-(R+s-t)^2\big],
$$

or, multiplied out, $2Rs+s^2=f(2Rt+2st-t^2)$. This is the equation for the wire with $R$ replaced by $-R$, after both sides are multiplied by $-1$. The first-order result is therefore $s/t\approx f-f(1-f)\,t/(2R)$, which is below 0.44.

So the factor 0.44 applies to a flat surface, or to one whose radius of curvature is large compared with the oxide thickness. The numerical output below lists the values for the flat wafer, the atom count and the two cylinders.

## Numbers as computed

```
Given silicon atomic density: 5.0e+22 cm^-3
Given silicon atoms in oxide: 2.2e+22 cm^-3
Consumed silicon / oxide thickness f: 0.44
Surface rise / oxide thickness 1-f: 0.56
Volume expansion per silicon atom 1/f: 2.27
Free linear expansion factor: 1.315
Old/new thickness if expansion were free: 0.76
-- Check by counting atoms in a lattice --
Silicon lattice parameter: 0.5431 nm
Lateral size of block: 4 x 4 cells
Layers removed: 81
Atoms removed: 2592
Depth removed: 10.998 nm
Counted silicon density: 4.994e+22 cm^-3
Molar mass of SiO2: 60.083 g/mol
Oxide mass density (input): 2.2 g/cm^3
Volume of one SiO2 unit: 0.04535 nm^3
SiO2 units per volume: 2.205e+22 cm^-3
Oxide thickness formed: 24.908 nm
Counted thickness ratio: 0.4415
-- Worked example, flat wafer --
Oxide thickness: 100 nm
Silicon atoms per area in oxide: 2.20e+17 cm^-2
Silicon consumed: 44.0 nm
Rise of upper surface: 56.0 nm
Initial oxide in second case: 20 nm
Silicon consumed in second case: 35.2 nm
-- Same oxide thickness on a cylinder --
Ratio at initial radius 10000 nm: 0.44123
First-order formula at that radius: 0.44123
Ratio at initial radius 100 nm: 0.572
```
